# Image-force correction to the Fowler-Nordheim exponent and its simple approximation: test program

```python
"""
Result under test: the WKB exponent of the barrier
    U(x) = phi - F x - q/(4 x),   q = e^2/(4 pi eps0 kappa),
at the Fermi energy is G = G0 v(f), where G0 is the exponent of the
triangular barrier, f = q F/phi^2, and
    v = sqrt((1+a)/2) [E(m) - (1-a) K(m)],  a = sqrt(1-f), m = 2a/(1+a).
The interpolation w = 1 - f + (f/6) ln f is compared with v.
phi: barrier height (eV); F: field (V/nm, 1 V/nm = 10 MV/cm); x in nm;
kappa: image dielectric constant; mass: tunnelling mass / electron mass.
Closed formulas are evaluated in Rydberg units, direct integrals in eV, nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import airy, ellipe, ellipkm1

RYDBERG_EV = const.physical_constants["Rydberg constant times hc in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
WAVE = 2 * const.m_e * const.e / const.hbar**2 * 1e-18       # 1/(eV nm^2)
HBAR_EV_FS = const.hbar / const.e * 1e15
KB_EV = const.k / const.e


def elliptic_parts(f):
    a = np.sqrt(1 - f)
    complement = f / (1 + a)**2          # 1 - m without cancellation
    return a, ellipkm1(complement), ellipe(1 - complement)


def v_exact(f):
    a, K, E = elliptic_parts(f)
    return np.sqrt((1 + a) / 2) * (E - f / (1 + a) * K)


def v_slope(f):
    a, K, _ = elliptic_parts(f)
    return -0.375 * K / np.sqrt((1 + a) / 2)


def v_simple(f):
    return 1 - f + f / 6 * np.log(f)


C_LINEAR = 3 / 16 * (1 + 6 * np.log(2))


def v_small(f):
    return 1 - C_LINEAR * f + 3 / 16 * f * np.log(f)


def v_integral(f):
    """v from its defining integral over the scaled barrier."""
    half = np.sqrt(1 - f) / 2

    def integrand(t):
        return (half * np.sin(t))**2 / np.sqrt(0.5 - half * np.cos(t))
    return 1.5 * quad(integrand, 0, np.pi, epsabs=1e-13,
                      epsrel=1e-12, limit=400)[0]


def formula(phi, field, kappa, mass):
    """f, G0 and G from the closed result, in Rydberg units."""
    height = phi / RYDBERG_EV
    force = field * BOHR_NM / RYDBERG_EV
    f = 2 * force / (kappa * height**2)
    G0 = 4 / 3 * np.sqrt(mass) * height**1.5 / force
    return f, G0, G0 * v_exact(f)


def image_barrier(phi, field, kappa):
    return lambda x: phi - field * x - COULOMB / kappa / (4 * x)


def direct_exponent(barrier, x_max, mass):
    """2 * integral of the decay constant between the turning points."""
    grid = np.geomspace(1e-4, x_max, 2000)
    peak = grid[np.argmax([barrier(x) for x in grid])]
    left = 0.0
    if barrier(1e-9) < 0:
        left = brentq(barrier, 1e-9, peak, xtol=1e-14)
    right = brentq(barrier, peak, x_max, xtol=1e-14)
    width = right - left

    def integrand(t):
        height = barrier(left + width * np.sin(t)**2)
        return np.sqrt(max(height, 0.0)) * width * np.sin(2 * t)
    area = quad(integrand, 0, np.pi / 2, epsabs=1e-11,
                epsrel=1e-9, limit=300)[0]
    return 2 * np.sqrt(WAVE * mass) * area


def direct_image(phi, field, kappa, mass):
    return direct_exponent(image_barrier(phi, field, kappa),
                           1.01 * phi / field, mass)


# ---- closed exponent against direct integration of the barrier
worst = 0.0
for case in [(3.7, 1.0, 2.1, 0.42), (1.0, 0.5, 2.1, 1.0),
             (4.5, 5.0, 1.0, 1.0), (2.0, 5.0, 2.0, 0.3)]:
    worst = max(worst, abs(formula(*case)[2] / direct_image(*case) - 1))
assert worst < 1e-6
for f in (0.01, 0.2, 0.5, 0.8, 0.99):
    assert abs(v_exact(f) - v_integral(f)) < 1e-9

# ---- first and second derivatives, from differences of the integral
for f in (0.2, 0.5, 0.8):
    h = 3e-3
    low, mid, high = (v_integral(f + k * h) for k in (-1, 0, 1))
    assert abs((high - low) / (2 * h) - v_slope(f)) < 1e-4
    curvature = 3 * mid / (16 * f * (1 - f))
    assert abs((high - 2 * mid + low) / h**2 / curvature - 1) < 1e-3

# ---- both limits
for f in (1e-2, 1e-3, 1e-4):
    assert abs(v_integral(f) - v_small(f)) < 0.1 * f**2 * abs(np.log(f))
top_slope = -3 * np.pi / (8 * np.sqrt(2))
assert abs(-v_integral(1 - 1e-4) / 1e-4 - top_slope) < 1e-4

# ---- quality of the interpolation over the whole range
fs = np.linspace(1e-3, 0.999, 4000)
error = v_simple(fs) - v_exact(fs)
relative = error / v_exact(fs)
assert np.all(error > 0)
assert np.all(np.diff(error / fs) < 0)
assert np.all(v_small(fs) > v_exact(fs))
assert error.max() < 0.003 and relative.max() < 0.004
crossover = np.exp(-48 * (1 - C_LINEAR))
better = v_small(fs) < v_simple(fs)
assert np.all(better == (fs < crossover))

# ---- worked example
phi, field, kappa, mass, oxide = 3.7, 1.0, 2.1, 0.42, 7.0
q = COULOMB / kappa
f, G0, G = formula(phi, field, kappa, mass)
v, w = v_exact(f), v_simple(f)
a = np.sqrt(1 - f)
x_in, x_out = (phi / field * (1 + sign * a) / 2 for sign in (-1, 1))
assert x_out < oxide

# slope of the exponent against 1/F, and its energy derivative
slope_factor = v - f * v_slope(f)
step = 1e-3
G_up = direct_image(phi, 1 / (1 / field + step), kappa, mass)
G_down = direct_image(phi, 1 / (1 / field - step), kappa, mass)
assert abs((G_up - G_down) / (2 * step) / (G0 * field)
           - slope_factor) < 1e-4
energy_rate = 1.5 * G0 / phi * (v - 4 / 3 * f * v_slope(f))
rate_direct = (direct_image(phi + 0.01, field, kappa, mass)
               - direct_image(phi - 0.01, field, kappa, mass)) / 0.02
assert abs(rate_direct / energy_rate - 1) < 1e-4

# ---- neglected effects, as changes of the exponent
x_max = 1.01 * phi / field
base = image_barrier(phi, field, kappa)
shift_static = formula(phi, field, 3.9, mass)[2] - G
shift_mass = formula(phi, field, kappa, 0.50)[2] - G
softening, gap = 0.1, 9.0


def soft_barrier(x):
    return phi - field * x - q / (4 * (x + softening))


orders = np.arange(1, 401)


def two_plate_barrier(x):
    nd = orders * oxide
    return base(x) - q / 2 * np.sum(nd / (nd**2 - x**2) - 1 / nd)


def two_band(x):
    return base(x) * (1 - base(x) / gap)


shift_soft = direct_exponent(soft_barrier, x_max, mass) - G
shift_plate = direct_exponent(two_plate_barrier, x_max, mass) - G
shift_band = direct_exponent(two_band, x_max, mass) - G

# ---- current density from the supply of a free-electron metal,
# assuming that the transverse energy does not change at the interface
dE = 5e-4
energy = np.arange(-2.0, 1.5, dE)
penetration = np.exp(-formula(phi - energy, field, kappa, mass)[2])
supply_unit = 4 * np.pi * const.m_e * const.e / const.h**3 * const.e**2


def current(T):
    if T == 0:
        supply = np.maximum(-energy, 0)
    else:
        supply = KB_EV * T * np.logaddexp(0, -energy / (KB_EV * T))
    return supply_unit * np.sum(supply * penetration) * dE * 1e-4


J0, J300, J358 = (current(T) for T in (0, 300, 358))

# ---- wave-mechanical transmission, to size the WKB prefactor
metal_depth = 5.0
k_metal = np.sqrt(WAVE * metal_depth)


def match_metal(psi, dpsi, flux):
    incident = (psi + dpsi / mass / (1j * k_metal)) / 2
    return flux / mass / (k_metal * abs(incident)**2)


def transmission(barrier, x_start, x_end=15.0):
    kinetic = -barrier(x_end)
    gradient = (barrier(x_end - 1e-3) - barrier(x_end + 1e-3)) / 2e-3
    k_end = np.sqrt(WAVE * mass * kinetic)
    start = np.array([1, 1j * k_end - gradient / (4 * kinetic)], complex)
    wave = solve_ivp(lambda x, y: [y[1], WAVE * mass * barrier(x) * y[0]],
                     (x_end, x_start), start, method="DOP853",
                     rtol=1e-9, atol=1e-11)
    assert wave.success
    return match_metal(wave.y[0, -1], wave.y[1, -1], k_end)


def triangle(x):
    return phi - field * x


D_triangle = transmission(triangle, 0.0)
beta = (WAVE * mass * field)**(1 / 3)
Ai, dAi, Bi, dBi = airy(beta * phi / field)
D_airy = match_metal(Bi + 1j * Ai, -beta * (dBi + 1j * dAi), beta / np.pi)
assert abs(D_triangle / D_airy - 1) < 2e-3
x_metal = brentq(lambda x: base(x) + metal_depth, 1e-6, x_in)
D_image = transmission(base, x_metal)

# ---- output
print("GENERAL RESULTS (dimensionless)")
print(f"largest rel. deviation, formula vs barrier integral {worst:.1e}")
print(f"small-f coefficient of -f: {C_LINEAR:.5f}; of f ln f: {3/16:.4f}")
print(f"slope v'(1) = {top_slope:.5f}; matching q = {1+top_slope:.5f}")
i, j = error.argmax(), relative.argmax()
print(f"max of w-v: {error[i]:.5f} at f = {fs[i]:.3f}")
print(f"max of (w-v)/v: {100*relative[j]:.3f} % at f = {fs[j]:.3f}")
print(f"two-term expansion better than w below f = {crossover:.4f}")
print("f, v, w, two-term expansion:")
for g in (0.01, 0.05, 0.1, 0.2, 0.4, 0.6, 0.8):
    print(f"  {g:.2f} {v_exact(g):.5f} {v_simple(g):.5f} {v_small(g):.5f}")
print("EXAMPLE: metal gate on SiO2, rough typical inputs")
print(f"barrier {phi} eV, field {10*field:.0f} MV/cm, mass {mass}")
print(f"image constant {kappa}, oxide {oxide} nm")
print(f"f = {f:.5f}, v = {v:.5f}, w = {w:.5f}, expansion {v_small(f):.5f}")
print(f"turning points {x_in:.4f} nm and {x_out:.3f} nm")
print(f"lowering of barrier top {np.sqrt(q*field):.3f} eV")
print(f"G0 = {G0:.3f}, G = {G:.3f}, G0-G = {G0-G:.3f}, G0*f = {G0*f:.4f}")
print(f"Fermi-level gain exp(G0-G) = {np.exp(G0-G):.2f}")
print(f"same gain with w = {np.exp(G0*(1-w)):.2f}")
print(f"slope factor {slope_factor:.5f}; 1-f/6 = {1-f/6:.5f}")
print(f"barrier from G slope without image {phi*slope_factor**(2/3):.3f} eV")
print("field MV/cm, f, v, G, gain, error of exp(-G) with w in %:")
for F in (0.6, 0.8, 1.0, 1.2):
    g, g0, gg = formula(phi, F, kappa, mass)
    miss = 100 * (np.exp(gg - g0 * v_simple(g)) - 1)
    print(f"  {10*F:4.0f} {g:.4f} {v_exact(g):.4f} {gg:.2f}"
          f" {np.exp(g0-gg):.2f} {miss:.2f}")
print("NEGLECTED EFFECTS: change of G, factor on exp(-G) at Fermi level")
for label, shift in [("image constant 3.9", shift_static),
                     (f"image softened by {softening} nm", shift_soft),
                     ("metal as far electrode", shift_plate),
                     (f"two-band dispersion, gap {gap} eV", shift_band),
                     ("mass 0.50", shift_mass)]:
    print(f"  {label}: {shift:+.3f}, {np.exp(-shift):.3g}")
tau = HBAR_EV_FS * energy_rate / 2
print(f"-dG/dE = {energy_rate:.3f} per eV")
print(f"traversal time {tau:.2f} fs, hbar/time {HBAR_EV_FS/tau:.3f} eV")
print(f"J at 0 K {J0:.2e} A/cm2, at 300 K {J300:.2e} A/cm2")
print(f"J(300 K)/J(0) = {J300/J0:.3f}, J(358 K)/J(0) = {J358/J0:.3f}")
print(f"time to pass 1 C/cm2 at 300 K: {1/J300:.2e} s")
print(f"wave solution, metal band depth {metal_depth} eV:")
print(f"  D*exp(G0), no image: {D_triangle*np.exp(G0):.3f}")
print(f"  D*exp(G), with image: {D_image*np.exp(G):.3f}")
print(f"  Fermi-level gain from waves: {D_image/D_triangle:.2f}")
print("checks complete")
```

It prints:

```
GENERAL RESULTS (dimensionless)
largest rel. deviation, formula vs barrier integral 9.8e-12
small-f coefficient of -f: 0.96729; of f ln f: 0.1875
slope v'(1) = -0.83304; matching q = 0.16696
max of w-v: 0.00238 at f = 0.176
max of (w-v)/v: 0.332 % at f = 0.295
two-term expansion better than w below f = 0.2080
f, v, w, two-term expansion:
  0.01 0.98168 0.98232 0.98169
  0.05 0.92336 0.92504 0.92355
  0.10 0.85944 0.86162 0.86010
  0.20 0.74399 0.74635 0.74619
  0.40 0.53720 0.53891 0.54436
  0.60 0.34804 0.34892 0.36216
  0.80 0.16999 0.17025 0.19270
EXAMPLE: metal gate on SiO2, rough typical inputs
barrier 3.7 eV, field 10 MV/cm, mass 0.42
image constant 2.1, oxide 7.0 nm
f = 0.05009, v = 0.92324, w = 0.92492, expansion 0.92343
turning points 0.0469 nm and 3.653 nm
lowering of barrier top 0.828 eV
G0 = 31.507, G = 29.088, G0-G = 2.418, G0*f = 1.5781
Fermi-level gain exp(G0-G) = 11.23
same gain with w = 10.65
slope factor 0.99076; 1-f/6 = 0.99165
barrier from G slope without image 3.677 eV
field MV/cm, f, v, G, gain, error of exp(-G) with w in %:
     6 0.0301 0.9511 49.94 13.03 -6.54
     8 0.0401 0.9369 36.90 11.98 -5.75
    10 0.0501 0.9232 29.09 11.23 -5.15
    12 0.0601 0.9099 23.89 10.65 -4.67
NEGLECTED EFFECTS: change of G, factor on exp(-G) at Fermi level
  image constant 3.9: +1.019, 0.361
  image softened by 0.1 nm: +0.913, 0.401
  metal as far electrode: -0.133, 1.14
  two-band dispersion, gap 9.0 eV: -3.357, 28.7
  mass 0.50: +2.650, 0.0707
-dG/dE = 12.942 per eV
traversal time 4.26 fs, hbar/time 0.155 eV
J at 0 K 2.19e-05 A/cm2, at 300 K 2.66e-05 A/cm2
J(300 K)/J(0) = 1.217, J(358 K)/J(0) = 1.328
time to pass 1 C/cm2 at 300 K: 3.76e+04 s
wave solution, metal band depth 5.0 eV:
  D*exp(G0), no image: 1.932
  D*exp(G), with image: 1.899
  Fermi-level gain from waves: 11.04
checks complete
```
